**Pairwise annihilation of threading dislocations: rate constant, inverse-thickness law and its limits**

The program examines the law $\rho=\rho_0/[1+K\rho_0(h-h_0)]$ with $K=4rs/(\pi m)$, where $\rho$ is the dislocation density at film thickness $h$, $\rho_0$ its value at $h_0$, $r$ the capture radius, $s$ the lateral slope of the lines and $m$ the number of Burgers families. It asserts that population equations resolved in family, sign and azimuth reproduce the law, its local exponent and the levelling caused by unequal signs. The largest deviation from the balanced law is 0.13%, with 24 azimuths standing in for a continuum. Explicit Burgers-vector reactions are asserted to give $3K$ when fusion is included with equal capture radii and mixed azimuths. A simulation that finds collisions from straight trajectories is asserted to agree with the law within 10% in a dilute film with spread azimuths; the printed ratio is 1.02. A further assertion requires slower decay when the lines have two fixed directions, and the output shows an exponent of 0.59 against 0.96 for spread azimuths. For the example film, $K$ is 15.0 nm and the density at 10 µm is $5.7\times10^8$ cm⁻². The remaining output sizes fusion, sign excess and glide on cooling for the same film, and compares one simulation with spread azimuths and one with locked directions with their rate laws.

## Verification by program

```python
# RESULT UNDER TEST: threading dislocations (TDs) that annihilate in pairs obey
#   d(rho)/dh = -K rho^2,  rho = rho0/(1 + K rho0 (h-h0)) -> 1/(K h),
#   K = 4 r s/(pi m), for balanced signs and well spread line azimuths.
# rho: areal TD density; h: film thickness; rho0: density at thickness h0;
# r: capture radius; s: lateral displacement of a line per unit thickness;
# m: number of equally populated Burgers families, each holding +b and -b.
# Lengths are in nm and densities in nm^-2 unless a name says otherwise.
import itertools
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.spatial import cKDTree

PER_CM2 = 1e14  # one nm^-2 expressed in cm^-2


def rate_constant(radius, slope, families):
    return 4 * radius * slope / (np.pi * families)


def density_law(start, constant, grown):
    return start / (1 + constant * start * grown)


def annihilate(position, velocity, sign, box, radius, slope, step):
    """Mask of lines that survive one thickness step, from trajectories."""
    alive = np.ones(len(sign), dtype=bool)
    tree = cKDTree(position, boxsize=box)
    pairs = tree.query_pairs(radius + 2 * slope * step, output_type='ndarray')
    if len(pairs) == 0:
        return alive
    pairs = pairs[sign[pairs[:, 0]] != sign[pairs[:, 1]]]
    first, second = pairs[:, 0], pairs[:, 1]
    gap = position[first] - position[second]
    gap -= box * np.round(gap / box)
    relative = velocity[first] - velocity[second]
    a = np.sum(relative**2, axis=1)
    b = np.sum(gap * relative, axis=1)
    c = np.sum(gap**2, axis=1) - radius**2
    disc = b**2 - a * c
    contact = np.full(len(pairs), np.inf)
    contact[c <= 0] = 0.0
    meets = (c > 0) & (b < 0) & (disc > 0)
    contact[meets] = c[meets] / (-b[meets] + np.sqrt(disc[meets]))
    hits = np.flatnonzero(contact <= step)
    for k in hits[np.argsort(contact[hits])]:
        i, j = pairs[k]
        if alive[i] and alive[j]:
            alive[i] = alive[j] = False
    return alive


def simulate(count, density, radius, slope, thickness, locked, seed):
    """One family of straight lines; densities at start, half and full growth.
    Pairs already in contact are removed before the start is recorded."""
    rng = np.random.default_rng(seed)
    box = np.sqrt(count / density)
    position = rng.random((count, 2)) * box
    index = np.arange(count)
    sign = index % 2
    if locked:  # two fixed directions at right angles, balanced in sign
        azimuth = 0.4 + 0.5 * np.pi * ((index // 2) % 2)
    else:
        azimuth = 2 * np.pi * rng.random(count)
    velocity = slope * np.column_stack([np.cos(azimuth), np.sin(azimuth)])
    keep = annihilate(position, velocity, sign, box, radius, slope, 0.0)
    position, velocity, sign = position[keep], velocity[keep], sign[keep]
    record = [len(sign) / box**2]
    grown = 0.0
    for target in (thickness / 2, thickness):
        while grown < target * (1 - 1e-12):
            spacing = box / np.sqrt(max(len(sign), 1))
            step = min(0.3 * spacing / slope, target - grown)
            keep = annihilate(position, velocity, sign, box, radius, slope, step)
            position, velocity, sign = position[keep], velocity[keep], sign[keep]
            position = np.mod(position + velocity * step, box)
            position[position >= box] = 0.0
            grown += step
        record.append(len(sign) / box**2)
    return np.array(record)


def compare(record, constant, thickness):
    """Simulated density over rate law, and exponent over the last doubling."""
    ratio = record[2] / density_law(record[0], constant, thickness)
    return ratio, np.log(record[1] / record[2]) / np.log(2)


# ---- example inputs: rough regime of relaxed InAs on GaAs(001) ----
rho0 = 3e9 / PER_CM2
h0, h_film = 500.0, 10000.0
r = 100.0
slope = np.linalg.norm([1, 1]) / 2  # a <112> line rises 2 while moving (1,1)
half_110 = [v for v in itertools.product((-1, 0, 1), repeat=3)
            if sum(x * x for x in v) == 2]
m = len(half_110) // 2
K = rate_constant(r, slope, m)
grown = h_film - h0
rho_film = density_law(rho0, K, grown)

# ---- mean relative slope from vector differences ----
mean_relative = quad(lambda t: np.hypot(slope * (1 - np.cos(t)),
                                        slope * np.sin(t)), 0, 2 * np.pi)[0]
mean_relative /= 2 * np.pi
assert abs(mean_relative / (4 * slope / np.pi) - 1) < 1e-8

# ---- populations resolved in family, sign and azimuth ----
bins = 24
angles = 2 * np.pi * np.arange(bins) / bins
units = slope * np.column_stack([np.cos(angles), np.sin(angles)])
sweep = 2 * r * np.linalg.norm(units[:, None] - units[None, :], axis=2)


def resolved_total(excess_fraction, thicknesses):
    start = np.empty((m, 2, bins))
    start[:, 0] = rho0 * (1 + excess_fraction) / (2 * m * bins)
    start[:, 1] = rho0 * (1 - excess_fraction) / (2 * m * bins)

    def loss(_, flat):
        n = flat.reshape(m, 2, bins)
        return (-n * (n[:, ::-1] @ sweep)).ravel()

    result = solve_ivp(loss, (h0, thicknesses[-1]), start.ravel(),
                       t_eval=thicknesses, rtol=1e-9, atol=1e-18)
    assert result.success
    return result.y.sum(axis=0)


probe = np.array([2000.0, 0.99 * h_film, h_film, 1.01 * h_film, 20000.0])
resolved = resolved_total(0.0, probe)
law_error = np.max(np.abs(resolved / density_law(rho0, K, probe - h0) - 1))
assert law_error < 3e-3  # 24 azimuths stand in for a continuum
exponent = h_film / (grown + 1 / (K * rho0))
numeric_exponent = -np.log(resolved[3] / resolved[1]) / np.log(1.01 / 0.99)
assert abs(numeric_exponent - exponent) < 3e-3

# ---- unequal numbers of the two signs ----
excess_fraction = 0.05
D = excess_fraction * rho0


def unequal_law(thickness):
    return D / np.tanh(K * D * (thickness - h0) + np.arctanh(D / rho0))


far = 200000.0
unequal = resolved_total(excess_fraction, np.array([h_film, far]))
assert abs(unequal[0] / unequal_law(h_film) - 1) < 3e-3
assert abs(unequal[1] / unequal_law(far) - 1) < 3e-3
assert abs(unequal[1] / D - 1) < 0.01

# ---- fusion b1 + b2 -> b3 added, by explicit reactions ----
lookup = {v: i for i, v in enumerate(half_110)}
reactions = []
for i, j in itertools.combinations(range(len(half_110)), 2):
    total = tuple(x + y for x, y in zip(half_110[i], half_110[j]))
    if total == (0, 0, 0):
        reactions.append((i, j, None))
    elif total in lookup:
        reactions.append((i, j, lookup[total]))


def with_fusion(_, n):
    change = np.zeros_like(n)
    for i, j, product in reactions:
        events = 2 * r * mean_relative * n[i] * n[j]
        change[i] -= events
        change[j] -= events
        if product is not None:
            change[product] += events
    return change


fusion = solve_ivp(with_fusion, (h0, h_film), np.full(2 * m, rho0 / (2 * m)),
                   rtol=1e-9, atol=1e-18)
rho_fusion = fusion.y[:, -1].sum()
assert abs(rho_fusion / density_law(rho0, 3 * K, grown) - 1) < 1e-5

# ---- moving lines: dilute, spread azimuths (unit density and slope) ----
r_dilute = 0.05
K_dilute = rate_constant(r_dilute, 1.0, 1)
H_dilute = 9 / K_dilute
dilute = simulate(20000, 1.0, r_dilute, 1.0, H_dilute, False, 11)
dilute_ratio, dilute_exponent = compare(dilute, K_dilute, H_dilute)
growth_rate = (1 / dilute[2] - 1 / dilute[1]) / (H_dilute / 2)
# tolerances cover counting noise and the finite capture radius
assert abs(dilute_ratio - 1) < 0.10
assert abs(growth_rate / K_dilute - 1) < 0.15

# ---- moving lines: spread against locked directions, long growth ----
r_long = 0.15
K_spread = rate_constant(r_long, 1.0, 1)
K_locked = r_long * np.sqrt(2) / 2  # half the opposite pairs run parallel
spread = simulate(20000, 1.0, r_long, 1.0, 30 / K_spread, False, 12)
locked = simulate(20000, 1.0, r_long, 1.0, 30 / K_locked, True, 13)
spread_ratio, spread_exponent = compare(spread, K_spread, 30 / K_spread)
locked_ratio, locked_exponent = compare(locked, K_locked, 30 / K_locked)
assert locked_ratio > 1.25 * spread_ratio
assert locked_exponent < spread_exponent - 0.10

# ---- the same two cases with the example's own numbers, one family ----
K_one = rate_constant(r, slope, 1)
K_one_locked = r * slope * np.sqrt(2) / 2
film_spread = simulate(20000, rho0 / m, r, slope, grown, False, 14)
film_locked = simulate(20000, rho0 / m, r, slope, grown, True, 15)
film_spread_ratio, _ = compare(film_spread, K_one, grown)
film_locked_ratio, _ = compare(film_locked, K_one_locked, grown)

# ---- stresses and cooling, from rough material values ----
shear_GPa, burgers = 20.0, 0.43
capture_MPa = 1000 * shear_GPa * burgers / (2 * np.pi * r)
expansion_difference, cooling = 1.2e-6, 450.0
thermal_strain = expansion_difference * cooling
glide = 2 * thermal_strain / (0.5 * burgers * rho_film)
cooling_loss = 2 * r * glide * rho_film / m

print(f"Start density rho0: {rho0*PER_CM2:.2e} cm^-2")
print(f"Start thickness h0: {h0/1000:.2f} um")
print(f"Capture radius r: {r:.0f} nm")
print(f"Line slope s: {slope:.4f}")
print(f"Burgers families m: {m}")
print(f"Mean relative slope: {mean_relative:.4f}")
print(f"Rate constant K: {K:.2f} nm")
print(f"Memory thickness 1/(K rho0): {1/(K*rho0)/1000:.2f} um")
for h in (1000.0, 2000.0, 5000.0, 10000.0, 20000.0):
    print(f"h = {h/1000:.0f} um: density {density_law(rho0,K,h-h0)*PER_CM2:.2e},"
          f" 1/(K h) {PER_CM2/(K*h):.2e} cm^-2")
print(f"Local exponent at 10 um: {exponent:.3f}")
print(f"Same from resolved populations: {numeric_exponent:.3f}")
print(f"Largest law error, resolved populations: {100*law_error:.2f} %")
print(f"Dilute simulation, r*sqrt(density): {r_dilute:.2f}")
print(f"Dilute simulation / rate law: {dilute_ratio:.3f}")
print(f"Dilute slope of 1/density over K: {growth_rate/K_dilute:.3f}")
print(f"Dilute exponent, last doubling: {dilute_exponent:.3f}")
print(f"Long runs, r*sqrt(density): {r_long:.2f}")
print(f"Spread azimuths / rate law: {spread_ratio:.3f}")
print(f"Spread azimuths, exponent: {spread_exponent:.3f}")
print(f"Locked directions / rate law: {locked_ratio:.3f}")
print(f"Locked directions, exponent: {locked_exponent:.3f}")
print(f"Example r*sqrt(rho0/m): {r*np.sqrt(rho0/m):.3f}")
print(f"Example simulation, spread / rate law: {film_spread_ratio:.3f}")
print(f"Example simulation, locked / its rate law: {film_locked_ratio:.3f}")
print(f"Example fraction left, spread: {film_spread[2]/film_spread[0]:.3f}")
print(f"Example fraction left, locked: {film_locked[2]/film_locked[0]:.3f}")
print(f"Example fraction left, formula: {rho_film/rho0:.3f}")
print(f"Density at 10 um with fusion: {rho_fusion*PER_CM2:.2e} cm^-2")
print(f"Sign excess assumed: {100*excess_fraction:.0f} % of rho0")
print(f"Floor set by sign excess: {D*PER_CM2:.2e} cm^-2")
print(f"Density at 10 um with excess: {unequal_law(h_film)*PER_CM2:.2e} cm^-2")
print(f"Levelling thickness 1/(K D): {1/(K*D)/1000:.1f} um")
print(f"Rough shear modulus: {shear_GPa:.0f} GPa")
print(f"Rough Burgers length: {burgers:.2f} nm")
print(f"Attraction stress at r: {capture_MPa:.1f} MPa")
print(f"Rough expansion difference: {expansion_difference:.1e} 1/K")
print(f"Cooling interval: {cooling:.0f} K")
print(f"Thermal strain on cooling: {thermal_strain:.2e}")
print(f"Glide to relieve it at 10 um, mean over all lines: {glide/1000:.2f} um")
print(f"Lateral travel during growth: {slope*grown/1000:.2f} um")
print(f"Estimated loss on cooling without fusion, at most: {100*cooling_loss:.0f} %")
print("success")
```

Printed output:

```
Start density rho0: 3.00e+09 cm^-2
Start thickness h0: 0.50 um
Capture radius r: 100 nm
Line slope s: 0.7071
Burgers families m: 6
Mean relative slope: 0.9003
Rate constant K: 15.01 nm
Memory thickness 1/(K rho0): 2.22 um
h = 1 um: density 2.45e+09, 1/(K h) 6.66e+09 cm^-2
h = 2 um: density 1.79e+09, 1/(K h) 3.33e+09 cm^-2
h = 5 um: density 9.92e+08, 1/(K h) 1.33e+09 cm^-2
h = 10 um: density 5.69e+08, 1/(K h) 6.66e+08 cm^-2
h = 20 um: density 3.07e+08, 1/(K h) 3.33e+08 cm^-2
Local exponent at 10 um: 0.853
Same from resolved populations: 0.853
Largest law error, resolved populations: 0.13 %
Dilute simulation, r*sqrt(density): 0.05
Dilute simulation / rate law: 1.023
Dilute slope of 1/density over K: 0.958
Dilute exponent, last doubling: 0.839
Long runs, r*sqrt(density): 0.15
Spread azimuths / rate law: 0.999
Spread azimuths, exponent: 0.961
Locked directions / rate law: 2.374
Locked directions, exponent: 0.593
Example r*sqrt(rho0/m): 0.224
Example simulation, spread / rate law: 1.040
Example simulation, locked / its rate law: 1.129
Example fraction left, spread: 0.209
Example fraction left, locked: 0.352
Example fraction left, formula: 0.190
Density at 10 um with fusion: 2.17e+08 cm^-2
Sign excess assumed: 5 % of rho0
Floor set by sign excess: 1.50e+08 cm^-2
Density at 10 um with excess: 5.82e+08 cm^-2
Levelling thickness 1/(K D): 44.4 um
Rough shear modulus: 20 GPa
Rough Burgers length: 0.43 nm
Attraction stress at r: 13.7 MPa
Rough expansion difference: 1.2e-06 1/K
Cooling interval: 450 K
Thermal strain on cooling: 5.40e-04
Glide to relieve it at 10 um, mean over all lines: 0.88 um
Lateral travel during growth: 6.72 um
Estimated loss on cooling without fusion, at most: 17 %
success
```
